# Single-electron tunnelling through a metallic island: energy release and golden-rule rate: a numerical check

```python
# Orthodox Coulomb blockade of a metallic island (single-electron transistor).
# Under test: a jump releasing energy eps has rate gamma(eps)/(e^2 R), with
# gamma(eps) = eps/(1-exp(-eps/kT)); for kT << E_C the linear conductance is
# G = x/(2 sinh x)/(R_L+R_R), x = delta/kT, delta = 2 E_C (n + 1/2 - n_g).
# Symbols: E_C = e^2/2C, b = E_C/kT, n_g = C_g V_g/e, kap_j = C_j/C,
# spacing = island level spacing. In the tests e = kT = hbar = 1.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.constants import e, k, h, hbar

def gamma(eps):
    eps = np.asarray(eps, float)
    a = np.maximum(np.abs(eps), 1e-300)
    base = a/(-np.expm1(-a))
    return np.where(eps >= 0, base, base*np.exp(-a))

def shape(x):
    return 1.0 if x == 0 else x/np.sinh(x)

# released energy = source work minus change of capacitor energy
q, n = sp.symbols('q n')
Cs = sp.symbols('CL CR Cg', positive=True)
Vs = sp.symbols('VL VR Vg')
phi = lambda m: (-m*q + sum(c*v for c, v in zip(Cs, Vs)))/sum(Cs)
U = lambda m: sum(c*(phi(m) - v)**2/2 for c, v in zip(Cs, Vs))
for j in (0, 1):
    work = sum(v*c*(phi(n) - phi(n + 1)) for c, v in zip(Cs, Vs)) - q*Vs[j]
    released = work - (U(n + 1) - U(n))
    assert sp.cancel(sp.together(released - q*((phi(n) + phi(n + 1))/2 - Vs[j]))) == 0
# Fermi-function identity, u = exp(E), w = exp(eps)
u, w = sp.symbols('u w', positive=True)
fa, fb = 1/(1 + u), 1/(1 + u*w)
assert sp.cancel(sp.together(fa*(1 - fb) - (fa - fb)/(1 - 1/w))) == 0

# golden-rule integral by quadrature
def gamma_quad(eps):
    lim = abs(eps) + 50
    return quad(lambda E: expit(-E)*expit(E + eps), -lim, lim,
                points=sorted({0.0, -eps + 0.0}), epsabs=0, epsrel=1e-11, limit=400)[0]
for eps in (-20.0, -3.0, -0.5, 0.0, 0.7, 4.0, 40.0):
    assert abs(gamma_quad(eps)/gamma(eps) - 1) < 1e-8
for eps in (0.7, 4.0):
    assert abs(gamma_quad(eps) - gamma_quad(-eps) - eps) < 1e-9
    assert abs(gamma_quad(-eps)/gamma_quad(eps) - np.exp(-eps)) < 1e-9
assert abs(gamma_quad(40.0) - 40) < 1e-8 and abs(gamma_quad(0.0) - 1) < 1e-9

# exact evolution of two coupled flat bands; mean and variance of transferred number
M, dE, g = 400, 0.08, 1e-4
t_hop = np.sqrt(g)*dE/np.pi
lev = (np.arange(M) - (M - 1)/2)*dE
H = np.diag(np.concatenate([lev, lev]))
H[:M, M:] = t_hop
H[M:, :M] = t_hop
En, Vec = np.linalg.eigh(H)
def transfer_matrix(tau):
    UI = (Vec[M:, :]*np.exp(-1j*En*tau)) @ Vec.T
    Q = UI.conj().T @ UI
    Q[np.arange(M, 2*M), np.arange(M, 2*M)] -= 1
    return Q
tau1, tau2 = 15.0, 45.0      # well above hbar/kT, below recurrence time 2 pi/dE
Q1, Q2 = transfer_matrix(tau1), transfer_matrix(tau2)
pref = 2*np.pi*t_hop**2/dE**2
dyn = {}
for eps in (0.0, 2.0):
    occ = np.concatenate([expit(-(lev - eps/2)), expit(-(lev + eps/2))])
    mean = [float(occ @ Q.diagonal().real) for Q in (Q1, Q2)]
    var = [float(occ @ (np.abs(Q)**2) @ (1 - occ)) for Q in (Q1, Q2)]
    dm, dv = (mean[1] - mean[0])/(tau2 - tau1), (var[1] - var[0])/(tau2 - tau1)
    fwd, bwd = (dv + dm)/2/pref, (dv - dm)/2/pref
    dyn[eps] = (fwd, bwd)
    # higher orders in the hopping are of relative size a few times g
    assert abs(fwd/gamma(eps) - 1) < 2e-3 and abs(bwd/gamma(-eps) - 1) < 2e-3

# many-state master equation solved as a linear system
def master(b, ng, RL, RR, kapL, kapR, vL, vR):
    N = int(8/np.sqrt(2*b)) + 3
    ns = np.arange(-N, N + 1) + int(np.floor(ng))
    base = -2*b*(ns[:-1] + 0.5 - ng) + kapL*vL + kapR*vR
    upL, dnL = gamma(base - vL)/RL, gamma(vL - base)/RL
    upR, dnR = gamma(base - vR)/RR, gamma(vR - base)/RR
    W = np.diag(upL + upR, -1) + np.diag(dnL + dnR, 1)
    W -= np.diag(W.sum(axis=0))
    W[N, :] = 1
    rhs = np.zeros(len(ns))
    rhs[N] = 1
    P = np.linalg.solve(W, rhs)
    IL = P[1:] @ dnL - P[:-1] @ upL      # conventional current L -> R
    IR = P[:-1] @ upR - P[1:] @ dnR
    assert abs(IL - IR) < 1e-10
    return IL, dict(zip(ns.tolist(), P))
def G_master(b, ng, RL=2.0, RR=3.0, kapL=0.45, kapR=0.5, split=0.5, v=2e-4):
    cur = [master(b, ng, RL, RR, kapL, kapR, split*s, -(1 - split)*s)[0] for s in (v, -v)]
    return (cur[0] - cur[1])/(2*v)*(RL + RR)      # in units of series conductance
for pars in ((1, 1, .5, .4, .5), (1, 20, .1, .8, 1.0), (7, 2, .6, .1, 0.0)):
    for x in (0.0, 0.5, -1.5, 3.0, -8.0):
        assert abs(G_master(40, 0.5 - x/80, *pars)/(shape(x)/2) - 1) < 1e-6
P0 = master(40, 0.5, 2, 3, .45, .5, 0, 0)[1]
assert abs(P0[0] - 0.5) < 1e-12 and abs(P0[1] - 0.5) < 1e-12
def G_links(b, ng):
    ns = np.arange(-200, 201)
    P = np.exp(-b*(ns - ng)**2)
    return float(P @ gamma(-2*b*(ns + 0.5 - ng))/P.sum())
def G_midpoint(b, ng):
    ns = np.arange(-40, 41)
    m = ns + 0.5 - ng
    top = sum(np.exp(-b*mm**2)*shape(b*mm) for mm in m)
    return np.exp(-b/4)*top/np.exp(-b*(ns - ng)**2).sum()
for b in (0.3, 1.0, 3.0):
    for ng in (0.0, 0.3, 0.5):
        Gm = G_master(b, ng, 1, 5, .2, .7, .9)
        assert abs(Gm/G_links(b, ng) - 1) < 1e-6 and abs(Gm/G_midpoint(b, ng) - 1) < 1e-6
low = (2*G_master(4.0, 0.5) - 1)/(15*np.exp(-8.0))
assert abs(low - 1) < 1e-2
high = (1 - G_master(0.01, 0.5))/0.01
assert abs(high - 1/3) < 1e-3            # next order is of size b/15
x_half = brentq(lambda x: shape(x) - 0.5, 1, 4, xtol=1e-13)
Gpk = G_master(40, 0.5)
x_half_me = brentq(lambda x: G_master(40, 0.5 - x/80) - Gpk/2, 1, 4, xtol=1e-10)
assert abs(x_half - x_half_me) < 1e-5
xs = np.linspace(1e-3, 12, 4000)
dev = np.max(np.abs(xs/np.sinh(xs) - np.cosh(xs/2.5)**-2))
assert 1e-3 < dev < 3e-2

# discrete island levels with canonical occupations (exact number projection)
def canonical(levels, N):
    f = expit(-levels)[:, None]
    K = len(levels) + 2
    ang = 2*np.pi*np.arange(K)/K
    z = np.exp(1j*ang)
    fac = 1 - f + f*z
    wt = np.prod(fac, axis=0)*np.exp(-1j*N*ang)
    F = ((f*z/fac) @ wt/wt.sum()).real
    assert abs(F.sum() - N) < 1e-7
    return F
def G_discrete(spacing, xlist, RL=2.0, RR=3.0, v=1e-4):
    half = max(int(round(20/spacing)), 5)
    levels = np.arange(-half, half + 1)*spacing
    Fa, Fb = canonical(levels, half), canonical(levels, half + 1)
    def flux(x, s):
        up = [spacing/R*(expit(mu - x - levels) @ (1 - Fa)) for R, mu in ((RL, s/2), (RR, -s/2))]
        dn = [spacing/R*(expit(levels + x - mu) @ Fb) for R, mu in ((RL, s/2), (RR, -s/2))]
        p1 = sum(up)/(sum(up) + sum(dn))
        return (1 - p1)*up[0] - p1*dn[0]
    return np.array([(flux(x, v) - flux(x, -v))/(2*v)*(RL + RR) for x in xlist])
xl = (0.0, 1.0, 3.0)
target = np.array([shape(x)/2 for x in xl])
Ga, Gb = G_discrete(0.1, xl), G_discrete(0.05, xl)
ratio = (Ga - target)/(Gb - target)
assert np.all(np.abs(ratio - 2) < 0.1)
assert np.all(np.abs((2*Gb - Ga)/target - 1) < 1e-3)
Gq = G_discrete(15.0, (0.0, 2.0))
assert abs(Gq[1]/Gq[0] - np.cosh(1.0)**-2) < 1e-3 and abs(Gq[1]/Gq[0] - shape(2.0)) > 0.1

def out(label, val, unit=''):
    print(f"{label} = {float(val):.5g} {unit}".rstrip())
out("exact dynamics rate/prefactor, eps=0", dyn[0.0][0], "kT")
out("exact dynamics forward, eps=2kT", dyn[2.0][0], "kT")
out("gamma(2kT)", gamma(2.0), "kT")
out("exact dynamics backward, eps=2kT", dyn[2.0][1], "kT")
out("gamma(-2kT)", gamma(-2.0), "kT")
out("half-maximum x", x_half)
out("FWHM in delta", 2*x_half, "kT")
out("max |x/sinh x - cosh^-2(x/2.5)|", dev)
out("(2G/Gs-1)/((4b-1)exp(-2b)), b=4", low)
out("(1-G/Gs)/b at b=0.01", high)
out("peak G/Gs, spacing 0.1 kT", Ga[0])
out("peak G/Gs, spacing 0.05 kT", Gb[0])
out("G(x=2)/G(0), spacing 15 kT", Gq[1]/Gq[0])
out("cosh^-2(1)", np.cosh(1.0)**-2)
out("2/sinh(2)", shape(2.0))

# worked example with round model parameters
CL, CR, Cg, RL, RR, T = 180e-18, 200e-18, 20e-18, 200e3, 300e3, 0.2
volume, dos, dVg, Vb = 1e6, 10.0, 0.5e-3, 1e-6
C = CL + CR + Cg
EC, kT, Gs = e**2/(2*C), k*T, 1/(RL + RR)
b, lever = EC/kT, Cg/C
print(f"C_L, C_R, C_g = {CL*1e18:.0f}, {CR*1e18:.0f}, {Cg*1e18:.0f} aF")
print(f"R_L, R_R = {RL/1e3:.0f}, {RR/1e3:.0f} kOhm; T = {T} K")
print(f"volume = {volume:.0e} nm^3; DOS = {dos:.0f} /(eV nm^3)")
out("C", C*1e18, "aF")
out("E_C", EC/e*1e6, "ueV")
out("kT", kT/e*1e6, "ueV")
out("b = E_C/kT", b)
out("level spacing", 1e6/(volume*dos), "ueV")
out("spacing/kT", e/(volume*dos)/kT)
out("h/e^2", h/e**2/1e3, "kOhm")
out("lever arm C_g/C", lever)
out("gate period e/C_g", e/Cg*1e3, "mV")
out("rate at degeneracy, L", kT/(e**2*RL), "1/s")
out("rate at degeneracy, R", kT/(e**2*RR), "1/s")
out("hbar*rate_L/kT", hbar/(e**2*RL))
out("hbar*rate_R/kT", hbar/(e**2*RR))
out("series G", Gs*1e6, "uS")
args = (RL/1e5, RR/1e5, CL/C, CR/C, 0.5)
Gp = G_master(b, 0.5, *args)
assert abs(Gp - 0.5) < 1e-6
out("peak G (master equation)", Gp*Gs*1e6, "uS")
out("peak G", Gp*Gs*h/e**2, "e^2/h")
out("(4b-1)exp(-2b)", (4*b - 1)*np.exp(-2*b))
out("FWHM in delta", 2*x_half*kT/e*1e6, "ueV")
out("FWHM in gate voltage", 2*x_half*kT/e/lever*1e3, "mV")
delta = -lever*e*dVg
x = delta/kT
out("gate offset from peak", dVg*1e3, "mV")
out("delta", delta/e*1e6, "ueV")
out("x", x)
for name, R in (("L", RL), ("R", RR)):
    out(f"rate onto island via {name}", gamma(-x)*kT/(e**2*R), "1/s")
    out(f"rate off island via {name}", gamma(x)*kT/(e**2*R), "1/s")
ng_off = 0.5 + Cg*dVg/e
Poff = master(b, ng_off, *args[:4], 0, 0)[1]
assert abs(Poff[0] - expit(x)) < 1e-8
out("P_n", Poff[0])
out("P_(n+1)", Poff[1])
Goff = G_master(b, ng_off, *args)
assert abs(Goff/(shape(x)/2) - 1) < 1e-5
out("x/sinh x", shape(x))
out("G at offset, formula", shape(x)/2*Gs*1e6, "uS")
out("G at offset, master equation", Goff*Gs*1e6, "uS")
vb = e*Vb/kT
Ipk = master(b, 0.5, *args[:4], vb/2, -vb/2)[0]*kT/(e*1e5)
assert abs(Ipk/(Gs*Vb/2) - 1) < vb**2
out("bias", Vb*1e6, "uV")
out("current at peak", Ipk*1e12, "pA")
for Th in (0.5, 1.0, 2.0, 20.0):
    bh = EC/(k*Th)
    Gh = G_master(bh, 0.5, *args)
    assert abs(Gh/G_links(bh, 0.5) - 1) < 1e-6
    print(f"T = {Th} K: b = {bh:.4f}, peak G/Gs = {Gh:.4f}")
out("1 - b/3 at 20 K", 1 - EC/(k*20.0)/3)
print("all tests passed")
```

Printed output:

```
exact dynamics rate/prefactor, eps=0 = 0.9998 kT
exact dynamics forward, eps=2kT = 2.3124 kT
gamma(2kT) = 2.313 kT
exact dynamics backward, eps=2kT = 0.31285 kT
gamma(-2kT) = 0.31304 kT
half-maximum x = 2.1773
FWHM in delta = 4.3546 kT
max |x/sinh x - cosh^-2(x/2.5)| = 0.0076547
(2G/Gs-1)/((4b-1)exp(-2b)), b=4 = 1
(1-G/Gs)/b at b=0.01 = 0.33267
peak G/Gs, spacing 0.1 kT = 0.50842
peak G/Gs, spacing 0.05 kT = 0.50419
G(x=2)/G(0), spacing 15 kT = 0.41998
cosh^-2(1) = 0.41997
2/sinh(2) = 0.55144
C_L, C_R, C_g = 180, 200, 20 aF
R_L, R_R = 200, 300 kOhm; T = 0.2 K
volume = 1e+06 nm^3; DOS = 10 /(eV nm^3)
C = 400 aF
E_C = 200.27 ueV
kT = 17.235 ueV
b = E_C/kT = 11.62
level spacing = 0.1 ueV
spacing/kT = 0.0058023
h/e^2 = 25.813 kOhm
lever arm C_g/C = 0.05
gate period e/C_g = 8.0109 mV
rate at degeneracy, L = 5.3785e+08 1/s
rate at degeneracy, R = 3.5857e+08 1/s
hbar*rate_L/kT = 0.020541
hbar*rate_R/kT = 0.013694
series G = 2 uS
peak G (master equation) = 1 uS
peak G = 0.025813 e^2/h
(4b-1)exp(-2b) = 3.6691e-09
FWHM in delta = 75.051 ueV
FWHM in gate voltage = 1.501 mV
gate offset from peak = 0.5 mV
delta = -25 ueV
x = -1.4506
rate onto island via L = 1.0191e+09 1/s
rate off island via L = 2.3892e+08 1/s
rate onto island via R = 6.794e+08 1/s
rate off island via R = 1.5928e+08 1/s
P_n = 0.18991
P_(n+1) = 0.81009
x/sinh x = 0.71969
G at offset, formula = 0.71969 uS
G at offset, master equation = 0.71969 uS
bias = 1 uV
current at peak = 1 pA
T = 0.5 K: b = 4.6481, peak G/Gs = 0.5008
T = 1.0 K: b = 2.3241, peak G/Gs = 0.5398
T = 2.0 K: b = 1.1620, peak G/Gs = 0.6885
T = 20.0 K: b = 0.1162, peak G/Gs = 0.9621
1 - b/3 at 20 K = 0.96127
all tests passed
```
